\section{Stacking-soliton width and the reconstruction crossover}

\subsection{Premises and conventions}

Two identical flat honeycomb layers of lattice constant $a$ lie on each other. Each layer is an isotropic two-dimensional elastic sheet with Lam\'e coefficients $\lambda$ and $\mu$, taken per unit area of the sheet, and the strains are small enough for linear elasticity. The stacking energy per area, $V$, is a smooth function of the local relative shift of the layers.

The shift $u$ is counted from AB stacking along the straight path AB--SP--BA, where SP is the saddle point. The path has the length of one honeycomb bond,
\begin{equation}
b=\frac{a}{\sqrt3}.
\label{eq:b}
\end{equation}
With AB as the zero of energy, $V(0)=V(b)=0$, and $V$ is positive in between with its maximum $V(b/2)=V_{\mathrm{SP}}$. The shift is confined to this path. A soliton, or domain wall, is a straight line along $y$ across which $u(x)$ goes from $0$ to $b$. The angle between the shift and the wall line is $\alpha$: $\alpha=0$ is a shear soliton and $\alpha=\pi/2$ a tensile one.

\subsection{Elastic energy of the relative shift}

Let layer $i$ be displaced by $u_i(x)\,(\sin\alpha,\cos\alpha)$. Its strain components are $\varepsilon_{xx}=u_i'\sin\alpha$, $\varepsilon_{xy}=\tfrac12u_i'\cos\alpha$ and $\varepsilon_{yy}=0$. The elastic energy per area of one layer is therefore
\begin{equation}
\frac{\lambda}{2}\varepsilon_{xx}^2+\mu\left(\varepsilon_{xx}^2+2\varepsilon_{xy}^2\right)=\frac K2\,u_i'^2,
\qquad
K=\mu\cos^2\alpha+(\lambda+2\mu)\sin^2\alpha .
\label{eq:K}
\end{equation}
Thus $K=\mu$ for shear and $K=\lambda+2\mu$ for tension.

With the relative shift $u=u_1-u_2$ and the mean displacement $s=(u_1+u_2)/2$, the two layers together carry
\begin{equation}
\frac K2\left(u_1'^2+u_2'^2\right)=K s'^2+\frac K4u'^2 .
\label{eq:split}
\end{equation}
Since $V$ does not depend on $s$, the minimum has $s'=0$: the layers share the shift equally and oppositely. The energy per length of wall is then
\begin{equation}
E[u]=\int\left[\frac K4u'^2+V(u)\right]dx .
\label{eq:E}
\end{equation}

\subsection{The isolated soliton}

Completing the square in the integrand gives
\begin{equation}
\frac K4u'^2+V=\left(\frac{\sqrt K}{2}u'-\sqrt V\right)^2+\sqrt{KV}\,u' .
\label{eq:square}
\end{equation}
The integral of the last term depends on the end values of $u$ alone, so that
\begin{equation}
E\ge\sigma=\int_0^b\sqrt{KV(u)}\,du .
\label{eq:sigma}
\end{equation}
Equality holds when the square vanishes everywhere, that is, when
\begin{equation}
u'=2\sqrt{\frac{V(u)}{K}} .
\label{eq:first}
\end{equation}
A solution of this first-order equation that runs from $0$ to $b$ is therefore a minimum of $E$, and $\sigma$ is its line energy.

The width $W$ is defined by the tangent at the centre of the wall: it is the distance over which the central gradient would produce the whole shift $b$. At the centre $u=b/2$ and $V=V_{\mathrm{SP}}$, so Eq.~\eqref{eq:first} yields
\begin{equation}
W=\frac{b}{u'(0)}=\frac b2\sqrt{\frac{K}{V_{\mathrm{SP}}}}
=\frac{a}{2\sqrt3}\sqrt{\frac{K}{V_{\mathrm{SP}}}} ,
\label{eq:W}
\end{equation}
with $x=0$ at the centre. The shape of $V$ between AB and SP does not enter $W$.

The ratio of the tensile to the shear width follows from the two values of $K$. In a sheet stretched along $x$ and free of stress along $y$, $\lambda(\varepsilon_{xx}+\varepsilon_{yy})+2\mu\varepsilon_{yy}=0$. The two-dimensional Poisson ratio is thus $\nu=-\varepsilon_{yy}/\varepsilon_{xx}=\lambda/(\lambda+2\mu)$, whence $1-\nu=2\mu/(\lambda+2\mu)$ and
\begin{equation}
\frac{W_{\mathrm{tensile}}}{W_{\mathrm{shear}}}=\sqrt{\frac{\lambda+2\mu}{\mu}}=\sqrt{\frac{2}{1-\nu}} .
\label{eq:ratio}
\end{equation}

\subsection{The sine-Gordon profile}

The full profile requires the shape of $V$. As a model, a single harmonic is taken on $0\le u\le b$:
\begin{equation}
V(u)=V_{\mathrm{SP}}\sin^2\frac{\pi u}{b} .
\label{eq:V}
\end{equation}
In terms of $\varphi=\pi u/b$, Eq.~\eqref{eq:first} becomes
\begin{equation}
\varphi'=\frac{\sin\varphi}{\ell},\qquad
\ell=\frac{b}{2\pi}\sqrt{\frac{K}{V_{\mathrm{SP}}}}=\frac W\pi .
\label{eq:phi}
\end{equation}
One more derivative gives $(2\varphi)''=\sin(2\varphi)/\ell^2$, the static sine-Gordon equation for $2\varphi$. Separating the variables in Eq.~\eqref{eq:phi} gives $\ln\tan(\varphi/2)=x/\ell$, where $\varphi(0)=\pi/2$ fixes the constant. Hence
\begin{equation}
u(x)=\frac{2b}{\pi}\arctan e^{\pi x/W},\qquad
u'(x)=\frac bW\,\frac{1}{\cosh(\pi x/W)} .
\label{eq:kink}
\end{equation}
The profile tends to $0$ and $b$ at the two ends, as required. The gradient has fallen to half its central value where $\cosh(\pi x/W)=2$, so its full width at half maximum is
\begin{equation}
W_{1/2}=\frac{2\,\mathrm{arcosh}\,2}{\pi}\,W .
\label{eq:fwhm}
\end{equation}
With Eq.~\eqref{eq:V}, the integral in Eq.~\eqref{eq:sigma} gives the line energy
\begin{equation}
\sigma=\frac{2b}{\pi}\sqrt{KV_{\mathrm{SP}}} .
\label{eq:tension}
\end{equation}

\subsection{Solitons in a twisted bilayer}

Let the layers be rotated rigidly by $\pm\theta/2$. If $R(\beta)$ denotes rotation by $\beta$, the stacking shift at position $\mathbf r$ is, up to a sign and a constant,
\begin{equation}
\left[R(\theta/2)-R(-\theta/2)\right]\mathbf r=2\sin\frac\theta2\;\hat{\mathbf z}\times\mathbf r .
\label{eq:twist}
\end{equation}
A change of shift by a lattice vector of length $a$ takes the distance $L$, the moir\'e period. A change by $b$, from an AB centre to the neighbouring BA centre, takes the distance $D$:
\begin{equation}
L=\frac{a}{2\sin(\theta/2)},\qquad
D=\frac{b}{2\sin(\theta/2)}=\frac{L}{\sqrt3} .
\label{eq:LD}
\end{equation}
By Eq.~\eqref{eq:twist} the shift is perpendicular to the line joining the two centres. The wall between them is therefore a shear soliton, with $K=\mu$.

The relaxation is taken to preserve the threefold rotation axes through the AB and BA centres. An in-plane displacement that is invariant under a threefold rotation vanishes, so the centres keep their stacking. On the line between them, with $x$ now running from $0$ to $D$, this means $u(0)=0$ and $u(D)=b$. Variation along the wall is left out of the model.

The rigid twist contributes the gradient $b/D$ but no strain, so the elastic energy contains $u'-b/D$ instead of $u'$. Because the end values are fixed,
\begin{equation}
\int_0^D\frac\mu4\left(u'-\frac bD\right)^2dx=\int_0^D\frac\mu4u'^2dx-\frac{\mu b^2}{4D} .
\label{eq:shifted}
\end{equation}
The last term is a constant at given $\theta$, and the energy to be minimised is again Eq.~\eqref{eq:E}, on a finite segment.

For any constant $C>0$ the square can be completed as
\begin{equation}
\frac\mu4u'^2+V=\left(\frac{\sqrt\mu}{2}u'-\sqrt{V+C}\right)^2+\sqrt{\mu(V+C)}\,u'-C .
\label{eq:squareC}
\end{equation}
The last two terms integrate to a value fixed by the end points and $D$. The minimum thus obeys $u'=2\sqrt{(V+C)/\mu}$, provided that $C$ gives the segment its length:
\begin{equation}
D=\int_0^b\frac{du}{2\sqrt{(V(u)+C)/\mu}} .
\label{eq:DC}
\end{equation}
The right-hand side falls continuously from infinity to zero as $C$ rises from zero to infinity, because $V$ is smooth with minima at the end points. One $C$ therefore exists for every $D$.

For the potential of Eq.~\eqref{eq:V}, write $C=V_{\mathrm{SP}}(1-m)/m$ with $0<m<1$. Then $V+C=(V_{\mathrm{SP}}/m)(1-m\cos^2\varphi)$. The substitution $\psi=\varphi-\pi/2$ turns Eq.~\eqref{eq:DC} into
\begin{equation}
\frac DW=\frac2\pi\sqrt m\,\mathsf K(m),\qquad
\mathsf K(m)=\int_0^{\pi/2}\frac{d\psi}{\sqrt{1-m\sin^2\psi}} ,
\label{eq:DW}
\end{equation}
where $W$ is the shear width. Let $g_{\mathrm w}$ and $g_{\mathrm d}$ be the gradients at the wall centre and at the AB or BA centre, each divided by the rigid gradient $b/D$. From $u'=2\sqrt{(V+C)/\mu}$ and Eq.~\eqref{eq:DW},
\begin{equation}
g_{\mathrm w}=\frac2\pi\mathsf K(m)>1,\qquad
g_{\mathrm d}=\frac2\pi\sqrt{1-m}\,\mathsf K(m)<1 .
\label{eq:g}
\end{equation}
The inequalities follow because the integrand of $\mathsf K$ lies between $1$ and $1/\sqrt{1-m}$. Relaxation steepens the wall and flattens the domains.

\subsection{The crossover angle}

The crossover is defined by $D=W$, where the rigid gradient $b/D$ equals the central gradient $b/W$ of an isolated soliton. For $D>W$ the tangent width fits between neighbouring domain centres. Equations~\eqref{eq:W} and \eqref{eq:LD} give the crossover angle $\theta^*$, for $V_{\mathrm{SP}}<\mu$, as
\begin{equation}
2\sin\frac{\theta^*}{2}=\frac{a}{\sqrt3\,W}=2\sqrt{\frac{V_{\mathrm{SP}}}{\mu}} .
\label{eq:theta}
\end{equation}
For small angles $\theta^*\simeq a/(\sqrt3\,W)$, which is of order $a/W$. The alternative convention $L=W$ replaces $a/(\sqrt3\,W)$ by $a/W$. Since $m$ varies continuously with $D$, $\theta^*$ marks a crossover and not a sharp threshold. At $D=W$, Eq.~\eqref{eq:DW} has the root $m=$ 0.628, with $g_{\mathrm w}=$ 1.26 and $g_{\mathrm d}=$ 0.769.

Far below $\theta^*$, $D/W$ is large and $m$ tends to $1$. There $\mathsf K(m)\to\ln(4/\sqrt{1-m})$, while Eq.~\eqref{eq:DW} gives $\mathsf K(m)\to\pi D/(2W)$. Eliminating $m$ from Eq.~\eqref{eq:g} yields
\begin{equation}
g_{\mathrm d}\simeq4\,\frac DW\,e^{-\pi D/(2W)},\qquad
\frac DW=\frac{\sin(\theta^*/2)}{\sin(\theta/2)} .
\label{eq:asym}
\end{equation}
The gradient left inside the domains thus vanishes exponentially with $D/W$: the bilayer becomes a pattern of AB and BA domains separated by shear solitons.

\subsection{Numerical illustration: a shear soliton in a model graphene bilayer}

The model bilayer has the assumed parameters $a=$ 0.25~nm, $\mu=$ 150~J/m$^2$, $V_{\mathrm{SP}}=$ 0.022~J/m$^2$ and $\nu=$ 0.2. Equation~\eqref{eq:b} gives $b=$ 0.144~nm, and Eq.~\eqref{eq:W} with $K=\mu$ gives the shear width
\begin{equation}
W=\frac b2\sqrt{\frac{\mu}{V_{\mathrm{SP}}}}=\text{5.96~nm}.
\end{equation}
The full width at half maximum of the gradient is $W_{1/2}=$ 5.00~nm, and the line energy is $\sigma=$ 1.04~eV/nm. A tensile soliton of the same model has the width 9.42~nm, larger by the factor 1.58 of Eq.~\eqref{eq:ratio}.

The crossover angle from Eq.~\eqref{eq:theta} is $\theta^*=$ 1.39 degrees. At a twist of 0.5 degrees the moir\'e period is $L=$ 28.6~nm and the distance between domain centres is $D=$ 16.5~nm, so that $D/W=$ 2.78. Solving Eq.~\eqref{eq:DW} for $m$ gives $g_{\mathrm w}=$ 2.78 and $g_{\mathrm d}=$ 0.142; the asymptotic form in Eq.~\eqref{eq:asym} gives $g_{\mathrm d}\simeq$ 0.142. At this twist the model bilayer is on the domain side of the crossover.